# How phonon scales and electron-phonon coupling depend on the mass ratio: a program that tests the result

```python
"""
Result under test: with kappa = (m/M)^(1/4), electronic length a and energy
E0 = hbar^2/(m a^2), a typical phonon has zero-point amplitude u ~ kappa a,
energy omega ~ kappa^2 E0 and electron-phonon vertex g ~ kappa E0, so that
lambda = 2 N_F g^2/omega = N_F D^2/K is of zeroth order in kappa.
Symbols: K stiffness per ion, D electron potential energy per displacement,
N_F density of states per spin and atom, M ion mass, r_s density parameter,
kF Fermi wavenumber, ks Thomas-Fermi screening wavenumber, q phonon wavenumber.
Atomic units inside (hbar = m = e = 1); eV, meV and angstrom in the output.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad

HARTREE_EV = const.physical_constants["Hartree energy in eV"][0]
BOHR_ANG = const.physical_constants["Bohr radius"][0] * 1e10
ELECTRON_U = const.physical_constants["electron mass in u"][0]


def morse_mode(mass, points=161):
    """Diagonalize an ion in the well (1-exp(-x))^2/2 (hartree, bohr).
    The electron level moves as exp(-x). Returns rms displacement,
    first excitation energy and the one-phonon element of the level."""
    width = mass ** -0.25
    x = np.linspace(-8 * width, 8 * width, points)
    h = x[1] - x[0]
    diff = np.arange(points)[:, None] - np.arange(points)[None, :]
    safe = np.where(diff == 0, 1, diff)
    sign = np.where(diff % 2 == 0, 1.0, -1.0)
    kinetic = np.where(diff == 0, np.pi**2 / 3, 2 * sign / safe**2)
    ham = kinetic / (2 * mass * h**2) + np.diag(0.5 * (1 - np.exp(-x))**2)
    energy, states = np.linalg.eigh(ham)
    ground, first = states[:, 0], states[:, 1]
    mean = np.sum(ground**2 * x)
    rms = np.sqrt(np.sum(ground**2 * (x - mean)**2))
    vertex = abs(np.sum(first * np.exp(-x) * ground))
    return rms, energy[1] - energy[0], vertex


def metal(r_s):
    """Density, Fermi wavenumber, screening wavenumber squared, N_F."""
    n = 3 / (4 * np.pi * r_s**3)
    kf = (3 * np.pi**2 * n) ** (1 / 3)
    return n, kf, 4 * kf / np.pi, kf / (2 * np.pi**2 * n)


def displaced_fluid(q, n, kf, strain=0.01, points=32):
    """Solve the nonlinear Thomas-Fermi-Poisson problem for ions displaced
    by A sin(qX); return K from the energy and D from the potential."""
    amp = strain / q
    x = np.arange(points) * 2 * np.pi / (q * points)
    start = x.copy()
    for _ in range(40):
        start = x - amp * np.sin(q * start)
    ions = n / (1 + amp * q * np.cos(q * start))
    wave = q * np.fft.fftfreq(points, 1 / points)
    second = np.fft.ifft(-(wave**2)[:, None]
                         * np.fft.fft(np.eye(points), axis=0), axis=0).real
    psi = np.full(points, kf**2 / 2)      # chemical potential + potential
    for _ in range(12):
        electrons = (2 * psi)**1.5 / (3 * np.pi**2)
        residual = -second @ psi + 4 * np.pi * (electrons - ions)
        jacobian = -second + 4 * np.pi * np.diag(np.sqrt(2 * psi) / np.pi**2)
        psi = psi - np.linalg.solve(jacobian, residual)
    electrons = (2 * psi)**1.5 / (3 * np.pi**2)
    wave_odd = wave.copy()
    wave_odd[points // 2] = 0.0
    field = np.fft.ifft(1j * wave_odd * np.fft.fft(psi)).real
    c_kin = 0.3 * (3 * np.pi**2)**(2 / 3)
    gain = np.mean(c_kin * (electrons**(5 / 3) - n**(5 / 3))
                   + field**2 / (8 * np.pi))
    stiffness = 4 * gain / (n * amp**2)
    deformation = -2 * np.mean(psi * np.cos(q * x)) / amp
    return stiffness, deformation


def stiffness_formula(q, n, ks2):
    return 4 * np.pi * n * q**2 / (q**2 + ks2)


def deformation_formula(q, n, ks2):
    return 4 * np.pi * n * q / (q**2 + ks2)


def lambda_formula(kf, ks2):
    return ks2 / (8 * kf**2) * np.log(1 + 4 * kf**2 / ks2)


# Powers of kappa in an anharmonic well, from diagonalization
print("Anharmonic well, results divided by their powers of kappa (a.u.)")
for mass in (1e3, 1e4, 1e5):
    kap = mass ** -0.25
    rms, gap, vert = morse_mode(mass)
    ratios = np.array([rms / kap, gap / kap**2, vert / kap, vert**2 / gap])
    limits = np.array([np.sqrt(0.5), 1.0, np.sqrt(0.5), 0.5])
    assert np.all(abs(ratios / limits - 1) < 1.5 * kap**2)
    print(f"M/m={mass:.0f} kappa={kap:.4f}: u/kappa={ratios[0]:.4f}"
          f" omega/kappa^2={ratios[1]:.4f}")
    print(f"   g/kappa={ratios[2]:.4f} g^2/omega={ratios[3]:.4f}")

# Model metal: stiffness and deformation from the nonlinear problem
r_s, M = 3.0, 50000.0
n, kF, ks2, N_F = metal(r_s)
E_F = kF**2 / 2
E0, a = kF**2, 1 / kF
kappa = M ** -0.25
print("Model metal, one electron per ion")
print(f"r_s = {r_s:.1f} bohr, M/m = {M:.0f}, M = {M * ELECTRON_U:.2f} u")
print(f"kappa = {kappa:.5f}, kappa^2 = {kappa**2:.6f}")
print(f"density n = {n:.6f} bohr^-3")
print(f"k_F = {kF:.4f} bohr^-1, k_s^2 = {ks2:.4f} bohr^-2")
print(f"E_F = {E_F * HARTREE_EV:.3f} eV, E0 = {E0 * HARTREE_EV:.3f} eV")
print(f"a = 1/k_F = {a * BOHR_ANG:.4f} angstrom")
print(f"N_F = {N_F / HARTREE_EV:.4f} per eV, spin and atom")
print("Nonlinear solution: q/k_F, K (Ha/bohr^2), D (Ha/bohr), lambda_q")
for ratio in (0.05, 0.5, 1.0, 2.0):
    q = ratio * kF
    K_num, D_num = displaced_fluid(q, n, kF)
    assert abs(K_num / stiffness_formula(q, n, ks2) - 1) < 2e-3
    assert abs(D_num / deformation_formula(q, n, ks2) - 1) < 2e-3
    lam_num = N_F * D_num**2 / K_num
    assert abs(lam_num / (0.5 * ks2 / (q**2 + ks2)) - 1) < 5e-3
    print(f"   {ratio:.2f}  {K_num:.6f}  {D_num:.6f}  {lam_num:.4f}")

# Phonon at q = k_F, for the chosen mass and a fourfold mass
K = stiffness_formula(kF, n, ks2)
D = deformation_formula(kF, n, ks2)
for mass in (M, 4 * M):
    kap = mass ** -0.25
    omega = np.sqrt(K / mass)
    u = np.sqrt(1 / (2 * mass * omega))
    g = D * u
    lam = 2 * N_F * g**2 / omega
    print(f"Phonon at q = k_F for M/m = {mass:.0f}, kappa = {kap:.5f}")
    print(f"   u = {u * BOHR_ANG:.5f} angstrom;"
          f" kappa a = {kap * a * BOHR_ANG:.5f}; ratio {u / (kap * a):.3f}")
    print(f"   omega = {omega * HARTREE_EV * 1e3:.2f} meV; kappa^2 E0 ="
          f" {kap**2 * E0 * HARTREE_EV * 1e3:.2f};"
          f" ratio {omega / (kap**2 * E0):.3f}")
    print(f"   g = {g * HARTREE_EV * 1e3:.1f} meV; kappa E0 ="
          f" {kap * E0 * HARTREE_EV * 1e3:.1f}; ratio {g / (kap * E0):.3f}")
    print(f"   g/omega = {g / omega:.2f}, lambda_q = {lam:.4f},"
          f" lambda_q omega/E_F = {lam * omega / E_F:.6f}")

    # Self-energy slope by quadrature: empty and filled intermediate states
    def self_energy(e):
        empty = quad(lambda s: 1 / (e - s - omega), 0, E_F,
                     points=[omega, 10 * omega], epsrel=1e-11)[0]
        filled = quad(lambda s: 1 / (e + s + omega), 0, E_F,
                      points=[omega, 10 * omega], epsrel=1e-11)[0]
        return N_F * g**2 * (empty + filled)
    step = 0.05 * omega
    slope = (self_energy(step) - self_energy(-step)) / (2 * step)
    assert abs(-slope / lam - 1) < 2 * omega / E_F
    print(f"   minus self-energy slope = {-slope:.4f}")

# Longitudinal rms displacement of an ion: one mode per ion, q < q_D
q_D = (6 * np.pi**2 * n) ** (1 / 3)
mean_square = 3 / q_D**3 * quad(
    lambda q: q**2 / (2 * np.sqrt(M * stiffness_formula(q, n, ks2))),
    0, q_D)[0]
closed = ((q_D**2 + ks2)**1.5 - ks2**1.5) / (
    2 * np.sqrt(4 * np.pi * n * M) * q_D**3)
assert abs(mean_square / closed - 1) < 1e-7
u_rms = np.sqrt(mean_square)
print(f"q_D/k_F = {q_D / kF:.4f}, longitudinal rms displacement ="
      f" {u_rms * BOHR_ANG:.4f} angstrom")
print(f"rms displacement/(kappa a) = {u_rms / (kappa * a):.3f}")

# Fermi-sphere average of the numerically solved D^2/K
cosines, weights = np.polynomial.legendre.leggauss(12)
average = 0.0
for cosine, weight in zip(cosines, weights):
    K_num, D_num = displaced_fluid(kF * np.sqrt(2 * (1 - cosine)), n, kF)
    average += 0.5 * weight * N_F * D_num**2 / K_num
lam_total = lambda_formula(kF, ks2)
assert abs(average / lam_total - 1) < 5e-3
print(f"Fermi-sphere lambda: numerical {average:.4f},"
      f" formula {lam_total:.4f}")
for radius in (2.0, 3.0, 4.0, 5.0):
    _, k_here, ks2_here, _ = metal(radius)
    print(f"   r_s = {radius:.0f} bohr:"
          f" lambda = {lambda_formula(k_here, ks2_here):.3f}")

print("done: every assertion held")
```

It prints:

```
Anharmonic well, results divided by their powers of kappa (a.u.)
M/m=1000 kappa=0.1778: u/kappa=0.7156 omega/kappa^2=0.9684
   g/kappa=0.6901 g^2/omega=0.4918
M/m=10000 kappa=0.1000: u/kappa=0.7098 omega/kappa^2=0.9900
   g/kappa=0.7018 g^2/omega=0.4975
M/m=100000 kappa=0.0562: u/kappa=0.7079 omega/kappa^2=0.9968
   g/kappa=0.7054 g^2/omega=0.4992
Model metal, one electron per ion
r_s = 3.0 bohr, M/m = 50000, M = 27.43 u
kappa = 0.06687, kappa^2 = 0.004472
density n = 0.008842 bohr^-3
k_F = 0.6397 bohr^-1, k_s^2 = 0.8145 bohr^-2
E_F = 5.568 eV, E0 = 11.136 eV
a = 1/k_F = 0.8272 angstrom
N_F = 0.1347 per eV, spin and atom
Nonlinear solution: q/k_F, K (Ha/bohr^2), D (Ha/bohr), lambda_q
   0.05  0.000139  0.004358  0.4993
   0.50  0.012400  0.038763  0.4442
   1.00  0.037158  0.058083  0.3328
   2.00  0.074194  0.057989  0.1661
Phonon at q = k_F for M/m = 50000, kappa = 0.06687
   u = 0.05699 angstrom; kappa a = 0.05532; ratio 1.030
   omega = 23.46 meV; kappa^2 E0 = 49.80; ratio 0.471
   g = 170.2 meV; kappa E0 = 744.7; ratio 0.229
   g/omega = 7.26, lambda_q = 0.3328, lambda_q omega/E_F = 0.001402
   minus self-energy slope = 0.3317
Phonon at q = k_F for M/m = 200000, kappa = 0.04729
   u = 0.04030 angstrom; kappa a = 0.03912; ratio 1.030
   omega = 11.73 meV; kappa^2 E0 = 24.90; ratio 0.471
   g = 120.4 meV; kappa E0 = 526.6; ratio 0.229
   g/omega = 10.26, lambda_q = 0.3328, lambda_q omega/E_F = 0.000701
   minus self-energy slope = 0.3324
q_D/k_F = 1.2599, longitudinal rms displacement = 0.0610 angstrom
rms displacement/(kappa a) = 1.102
Fermi-sphere lambda: numerical 0.2741, formula 0.2741
   r_s = 2 bohr: lambda = 0.231
   r_s = 3 bohr: lambda = 0.274
   r_s = 4 bohr: lambda = 0.305
   r_s = 5 bohr: lambda = 0.328
done: every assertion held
```
